**Heun and Euler–Maruyama integration of a thermal macrospin**

The program examines the stochastic Landau–Lifshitz–Gilbert equation for a unit spin **m** with angular momentum S, damping α, uniaxial energy −K m_z² and rotational diffusion constant D = αkT/[S(1+α²)], with ħ = 1. It asserts symbolically the Stratonovich drift correction and the growth law of |m|² under uncorrected Euler–Maruyama. One-step quadrature over the noise asserts that Heun and a smooth-noise flow contain the drift −2D**m**, while Euler does not. Transition matrices of the renormalized schemes are compared with the Fokker–Planck relaxation rate and the Boltzmann average of m_z², and the first-order weak convergence of Heun is asserted for a free spin. In the example, plain Euler reaches |m|² ≈ 1.64 at t = 5000 ħ/eV after extrapolation to zero step, and its small-step limit explodes at about 31 ps, before the relaxation time of 102 ps. The probability of m_z < 0 at t = 20000 ħ/eV is 3.8% from the Fokker–Planck equation, 4.2% from the Heun ensemble and 0.24% from plain Euler. The Heun value lies 2.7 standard errors above the reference, within the asserted tolerance of four standard errors plus 0.001.

## Program and output

```python
"""Stochastic Heun versus uncorrected Euler-Maruyama for a thermal macrospin.

Result under test: with Stratonovich noise the magnetization equation
  dm/dt = -[m x (h+eta) + alpha m x (m x (h+eta))] / (S (1+alpha^2))
is sampled by the Heun scheme, while plain Euler-Maruyama misses the drift
-2 D m, so that its spin length grows even for a vanishing time step.
m: spin direction, S: angular momentum in hbar, alpha: damping,
h = -dE/dm with E = -K m_z^2, eta: white noise of strength 2 alpha S kT,
D = alpha kT / (S (1+alpha^2)): rotational diffusion constant.
Units: energies in eV, times in hbar/eV (hbar = 1).
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from numpy.polynomial.hermite_e import hermegauss
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh

S, alpha, K, kT = 100.0, 0.1, 0.1, 0.025
to_ps = const.hbar / const.e * 1e12
prefactor = 1 / (S * (1 + alpha**2))
D = alpha * kT * prefactor
noise_amp = np.sqrt(2 * alpha * S * kT)
c2 = (noise_amp * prefactor) ** 2
rng = np.random.default_rng(12345)


# ---------- integration schemes; arrays have shape (3, number of spins)
def increment(m, dt, noise, aniso):
    """Right-hand side times dt, for a given noise impulse."""
    w = noise.copy()
    w[2] += 2 * aniso * m[2] * dt
    cross = np.empty_like(m)
    cross[0] = m[1] * w[2] - m[2] * w[1]
    cross[1] = m[2] * w[0] - m[0] * w[2]
    cross[2] = m[0] * w[1] - m[1] * w[0]
    dot = m[0] * w[0] + m[1] * w[1] + m[2] * w[2]
    len2 = m[0]**2 + m[1]**2 + m[2]**2
    return -prefactor * (cross + alpha * (m * dot - w * len2))


def euler(m, dt, noise, aniso):
    return m + increment(m, dt, noise, aniso)


def heun(m, dt, noise, aniso):
    k1 = increment(m, dt, noise, aniso)
    return m + 0.5 * (k1 + increment(m + k1, dt, noise, aniso))


def smooth_flow(m, dt, noise, aniso):
    """Ordinary differential equation with noise constant during dt (RK4)."""
    parts = 4
    for _ in range(parts):
        k1 = increment(m, dt, noise, aniso) / parts
        k2 = increment(m + k1 / 2, dt, noise, aniso) / parts
        k3 = increment(m + k2 / 2, dt, noise, aniso) / parts
        k4 = increment(m + k3, dt, noise, aniso) / parts
        m = m + (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return m


# ---------- symbolic drift correction and length growth
ms = sp.Matrix(sp.symbols("mx my mz", real=True))
cs, als = sp.symbols("c alpha", positive=True)
L_sym = ms.dot(ms)
correction, trace = sp.zeros(3, 1), 0
for k in range(3):
    e = sp.eye(3)[:, k]
    G = -cs * (ms.cross(e) + als * ms.cross(ms.cross(e)))
    correction += G.jacobian(ms) * G / 2
    trace += G.dot(G)
residual = (correction + cs**2 * (1 + als**2 * L_sym) * ms).expand()
assert residual == sp.zeros(3, 1)
assert sp.expand(trace - 2 * cs**2 * L_sym * (1 + als**2 * L_sym)) == 0

# ---------- one-step moments by Gaussian quadrature over the noise
x1, w1 = hermegauss(8)
w1 = w1 / w1.sum()
gauss_x = np.array(np.meshgrid(x1, x1, x1, indexing="ij")).reshape(3, -1)
gauss_w = np.einsum("i,j,k->ijk", w1, w1, w1).ravel()
m0 = np.array([0.48, 0.60, 0.64])
dt1 = 1e-3
kicks = noise_amp * np.sqrt(dt1) * gauss_x
start = np.repeat(m0[:, None], gauss_w.size, axis=1)
A0 = increment(m0[:, None], 1.0, np.zeros((3, 1)), K)[:, 0]
radial, growth = {}, {}
for name, step, target in (("Heun", heun, -2 * D * m0),
                           ("smooth", smooth_flow, -2 * D * m0),
                           ("Euler", euler, 0 * m0)):
    delta = step(start, dt1, kicks, K) - start
    drift = delta @ gauss_w / dt1
    assert np.max(np.abs(drift - A0 - target)) < 1e-3 * 2 * D
    cov = (delta * gauss_w) @ delta.T / dt1
    tangent = 2 * D * (np.eye(3) - np.outer(m0, m0))
    assert np.max(np.abs(cov - tangent)) < 1e-3 * 2 * D
    radial[name] = drift @ m0
    growth[name] = (np.sum((start + delta)**2, axis=0) - 1) @ gauss_w / dt1
assert abs(growth["Euler"] / (4 * D) - 1) < 1e-3
assert abs(growth["Heun"]) < 1e-3 * 4 * D

# ---------- barrier ratio felt by the direction of an overlong spin
r_long = 1.5
moved = euler(r_long * start, dt1, kicks, K)
du = moved / np.sqrt(np.sum(moved**2, axis=0)) - start
D_r = np.sum(du**2, axis=0) @ gauss_w / (4 * dt1)
uphill = np.array([0, 0, 1.0]) - m0[2] * m0
sin_t = np.linalg.norm(uphill)
toward_pole = (du @ gauss_w / dt1) @ uphill / sin_t
barrier_long = toward_pole / (2 * D_r * m0[2] * sin_t)
barrier_formula = K / kT * r_long**2 * (1 + alpha**2) / (1 + (alpha * r_long)**2)
assert abs(barrier_long / barrier_formula - 1) < 1e-3

# ---------- Fokker-Planck reference in z = m_z
n_fp = 30
zq, wq = leg.leggauss(80)
boltz = wq * np.exp(K * zq**2 / kT)
V = leg.legvander(zq, n_fp - 1)
dV = leg.legvander(zq, n_fp - 2) @ leg.legder(np.eye(n_fp))
mass = V.T @ (boltz[:, None] * V)
stiff = D * dV.T @ ((boltz * (1 - zq**2))[:, None] * dV)
rates, modes = eigh(stiff, mass)
rate_fp = rates[1]
z2_boltz = boltz @ zq**2 / boltz.sum()
z_half = (zq - 1) / 2
half_weight = wq / 2 * np.exp(K * z_half**2 / kT)
overlap = half_weight @ leg.legvander(z_half, n_fp - 1) @ modes
at_pole = leg.legvander(np.array([1.0]), n_fp - 1)[0] @ modes
T_switch = 20000.0
p_reversed = np.sum(at_pole * np.exp(-rates * T_switch) * overlap)


# ---------- transition operator of a renormalized scheme, no random numbers
def transition(step, dt, aniso, nodes=32, size=28):
    z, wz = leg.leggauss(nodes)
    m = np.array([np.sqrt(1 - z**2), 0 * z, z])
    m = np.repeat(m, gauss_w.size, axis=1)
    noise = np.tile(noise_amp * np.sqrt(dt) * gauss_x, (1, nodes))
    new = step(m, dt, noise, aniso)
    z_new = new[2] / np.sqrt(np.sum(new**2, axis=0))
    values = leg.legvander(z_new, size - 1).reshape(nodes, -1, size)
    mean = np.einsum("igl,g->il", values, gauss_w)
    norm = (2 * np.arange(size) + 1) / 2
    return norm[:, None] * ((leg.legvander(z, size - 1).T * wz) @ mean)


def slow_rate_and_z2(step, dt):
    val, vec = np.linalg.eig(transition(step, dt, K).T)
    order = np.argsort(-val.real)
    stationary = vec[:, order[0]].real
    p2 = stationary[2] / stationary[0]
    return -np.log(val[order[1]].real) / dt, (1 + 2 * p2) / 3


steps = (20.0, 5.0, 1.25, 0.625)
heun_op = {dt: slow_rate_and_z2(heun, dt) for dt in steps}
euler_op = {dt: slow_rate_and_z2(euler, dt) for dt in steps}
err = {dt: heun_op[dt][0] / rate_fp - 1 for dt in steps}
assert abs(err[1.25]) < 2e-3 and abs(err[1.25]) < 0.5 * abs(err[20.0])
assert abs(heun_op[1.25][1] - z2_boltz) < 1e-3
projected_limit = 2 * np.array(euler_op[0.625]) - np.array(euler_op[1.25])
assert abs(projected_limit[0] / rate_fp - 1) < 5e-3
assert abs(projected_limit[1] - z2_boltz) < 2e-3

# weak order of Heun for a free spin, whose mean decays at the rate 2 D
free_err = [-np.log(transition(heun, dt, 0.0)[1, 1]) / dt / (2 * D) - 1
            for dt in (200.0, 100.0)]
order_ratio = free_err[0] / free_err[1]
assert 1.8 < order_ratio < 2.2


# ---------- ensembles started at m_z = 1
def simulate(step, dt, total, spins, renormalize=False):
    m = np.zeros((3, spins))
    m[2] = 1.0
    for _ in range(int(round(total / dt))):
        noise = noise_amp * np.sqrt(dt) * rng.standard_normal((3, spins))
        m = step(m, dt, noise, K)
        if renormalize:
            m /= np.sqrt(m[0]**2 + m[1]**2 + m[2]**2)
    return m


def length2_ito(t):
    q = np.exp(2 * c2 * t) / (1 + alpha**2)
    return q / (1 - alpha**2 * q)


T_len = 5000.0
L_euler = {dt: np.sum(simulate(euler, dt, T_len, 4000)**2, axis=0)
           for dt in (5.0, 2.5)}
L_limit = 2 * L_euler[2.5].mean() - L_euler[5.0].mean()
assert abs(L_limit - length2_ito(T_len)) < 0.01
assert L_euler[2.5].std() < 0.85 * L_euler[5.0].std()
L_rms = {}
for dt in (10.0, 5.0):
    L_heun = np.sum(simulate(heun, dt, T_len, 2000)**2, axis=0)
    L_rms[dt] = np.sqrt(np.mean((L_heun - 1)**2))
assert 1.6 < L_rms[10.0] / L_rms[5.0] < 2.9 and L_rms[10.0] < 5e-3

t_explode = np.log(1 + 1 / alpha**2) / (2 * c2)
# with L = 1/y the time integral of the growth law runs over 0 < y < 1
t_integral = quad(lambda y: 1 / (2 * c2 * (y + alpha**2)), 0, 1)[0]
assert abs(t_integral / t_explode - 1) < 1e-8

n_heun, n_euler = 20000, 10000
f_heun = np.mean(simulate(heun, 20.0, T_switch, n_heun, True)[2] < 0)
m_end = simulate(euler, 5.0, T_switch, n_euler)
assert np.all(np.isfinite(m_end))
f_euler = np.mean(m_end[2] < 0)
sig_heun = np.sqrt(p_reversed * (1 - p_reversed) / n_heun)
sig_euler = np.sqrt(p_reversed * (1 - p_reversed) / n_euler)
assert abs(f_heun - p_reversed) < 4 * sig_heun + 0.001
assert p_reversed - f_euler > 5 * sig_euler

# ---------- numbers for the text
print(f"S = {S:.0f} hbar, alpha = {alpha}, K = {K} eV, kT = {kT} eV")
print(f"barrier ratio K/kT = {K / kT:.3f}")
print(f"time unit hbar/eV = {to_ps:.6e} ps")
print(f"diffusion constant D = {D:.5e} eV/hbar")
print(f"c^2 = {c2:.5e} eV/hbar")
print("One-step mean drift along m (eV/hbar):")
for name in ("smooth", "Heun", "Euler"):
    print(f"  {name}: {radial[name]:.4e}")
print(f"Euler one-step growth rate of |m|^2 = {growth['Euler']:.5e} eV/hbar")
print(f"barrier ratio at |m| = {r_long}: one-step quadrature {barrier_long:.4f}")
print(f"  from formula {barrier_formula:.4f}")
print(f"Fokker-Planck slow rate = {rate_fp:.5e} eV/hbar")
print(f"slow relaxation time = {1 / rate_fp:.5e} hbar/eV")
print(f"  converted = {to_ps / rate_fp:.2f} ps")
print(f"Boltzmann <m_z^2> = {z2_boltz:.6f}")
print("Renormalized schemes: dt (hbar/eV), rate/reference, <m_z^2>")
for dt in steps:
    print(f"  Heun  {dt:6.3f}  {heun_op[dt][0] / rate_fp:.6f}  {heun_op[dt][1]:.6f}")
for dt in steps:
    print(f"  Euler {dt:6.3f}  {euler_op[dt][0] / rate_fp:.6f}  {euler_op[dt][1]:.6f}")
print(f"Euler extrapolated to dt=0: {projected_limit[0] / rate_fp:.6f}"
      f"  {projected_limit[1]:.6f}")
print("Free spin, Heun relative error of decay rate:")
print(f"  dt=200: {free_err[0]:.5e}, dt=100: {free_err[1]:.5e} (hbar/eV)")
print(f"  error ratio on halving dt = {order_ratio:.4f}")
print(f"Plain Euler |m|^2 at t = {T_len:.0f} hbar/eV:")
for dt in (5.0, 2.5):
    print(f"  dt={dt} hbar/eV: mean {L_euler[dt].mean():.5f},"
          f" spread {L_euler[dt].std():.5f}")
print(f"  extrapolated {L_limit:.5f}, Ito law {length2_ito(T_len):.5f}")
print(f"  Ito length |m| = {np.sqrt(length2_ito(T_len)):.5f}")
print("Heun without renormalization, rms of |m|^2-1 at the same time:")
print(f"  dt=10: {L_rms[10.0]:.3e}, dt=5: {L_rms[5.0]:.3e} (hbar/eV)")
print(f"Ito explosion time = {t_explode:.5e} hbar/eV")
print(f"  converted = {t_explode * to_ps:.2f} ps")
print(f"Probability of m_z<0 at t = {T_switch:.0f} hbar/eV:")
print(f"  Fokker-Planck {p_reversed:.5f}")
print(f"  Heun, dt=20, {n_heun} spins: {f_heun:.5f}")
print(f"  expected sampling error {sig_heun:.5f}")
print(f"  plain Euler, dt=5, {n_euler} spins: {f_euler:.5f}")
print(f"  plain Euler mean |m| = {np.sqrt(np.sum(m_end**2, axis=0)).mean():.4f}")
print(f"  Ito law |m| = {np.sqrt(length2_ito(T_switch)):.4f}")
print("verified")
```

Running it gives:

```
S = 100 hbar, alpha = 0.1, K = 0.1 eV, kT = 0.025 eV
barrier ratio K/kT = 4.000
time unit hbar/eV = 6.582120e-04 ps
diffusion constant D = 2.47525e-05 eV/hbar
c^2 = 4.90148e-05 eV/hbar
One-step mean drift along m (eV/hbar):
  smooth: -4.9505e-05
  Heun: -4.9505e-05
  Euler: 5.8168e-16
Euler one-step growth rate of |m|^2 = 9.90109e-05 eV/hbar
barrier ratio at |m| = 1.5: one-step quadrature 8.8898
  from formula 8.8900
Fokker-Planck slow rate = 6.42746e-06 eV/hbar
slow relaxation time = 1.55583e+05 hbar/eV
  converted = 102.41 ps
Boltzmann <m_z^2> = 0.704627
Renormalized schemes: dt (hbar/eV), rate/reference, <m_z^2>
  Heun  20.000  0.997693  0.705080
  Heun   5.000  0.999376  0.704744
  Heun   1.250  0.999842  0.704656
  Heun   0.625  0.999921  0.704641
  Euler 20.000  1.240154  0.672749
  Euler  5.000  1.056473  0.696835
  Euler  1.250  1.013899  0.702691
  Euler  0.625  1.006931  0.703660
Euler extrapolated to dt=0: 0.999964  0.704629
Free spin, Heun relative error of decay rate:
  dt=200: 1.71331e-02, dt=100: 8.61650e-03 (hbar/eV)
  error ratio on halving dt = 1.9884
Plain Euler |m|^2 at t = 5000 hbar/eV:
  dt=5.0 hbar/eV: mean 1.66364, spread 0.02899
  dt=2.5 hbar/eV: mean 1.65309, spread 0.01925
  extrapolated 1.64253, Ito law 1.64295
  Ito length |m| = 1.28178
Heun without renormalization, rms of |m|^2-1 at the same time:
  dt=10: 3.635e-04, dt=5: 1.675e-04 (hbar/eV)
Ito explosion time = 4.70788e+04 hbar/eV
  converted = 30.99 ps
Probability of m_z<0 at t = 20000 hbar/eV:
  Fokker-Planck 0.03805
  Heun, dt=20, 20000 spins: 0.04175
  expected sampling error 0.00135
  plain Euler, dt=5, 10000 spins: 0.00240
  plain Euler mean |m| = 2.8813
  Ito law |m| = 2.7505
verified
```
